# The Born stability criteria of a cubic crystal

## 1. What dimensions and symmetry fix

A strain is a relative change of length and has no dimension. The energy that a small strain stores per unit volume of an unstressed crystal starts at second order, so it is a quadratic form in the strain, and its coefficients have the dimension of energy per volume, which is pressure. They are the elastic constants. They are given here in GPa (1 GPa = $10^9$ J/m³ = 1000 MJ/m³), lengths in Å and energies per atom in meV. The model crystals of part 12 use reduced Lennard-Jones units.

A strain has six components: three stretches $e_1,e_2,e_3$ along the cube edges $x,y,z$, and three shears $e_4,e_5,e_6$ that change the angles between $y$ and $z$, $x$ and $z$, $x$ and $y$. The energy cannot change if the strain is turned by a symmetry operation of the cube. A half turn about a cube edge leaves the stretches alone and reverses two of the three shears, so no product of a stretch with a shear, and no product of two different shears, can appear in the energy. A third of a turn about the body diagonal relabels $x\to y\to z\to x$, so the three axes must enter alike. Three quadratic expressions survive:

$$e_1^2+e_2^2+e_3^2,\qquad e_1e_2+e_2e_3+e_3e_1,\qquad e_4^2+e_5^2+e_6^2 .$$

The energy density is a combination of these with three coefficients, called $C_{11}/2$, $C_{12}$ and $C_{44}/2$. The same symmetry sorts the six strains into three families: the one strain that treats all axes alike (a change of volume), the two independent strains that stretch some axes at the expense of others, and the three shears. Each family has one stiffness, and stability asks that all three stiffnesses be positive.

The exact statement is this. Take a cubic crystal at zero stress, apply a small homogeneous strain, and let the atoms inside the cell relax at each strain. The second-order energy is positive for every nonzero strain if and only if

$$C_{11}+2C_{12}>0,\qquad C_{11}-C_{12}>0,\qquad C_{44}>0 .$$

These are the Born criteria. The conditions in the statement (zero stress, homogeneous strain, relaxed atoms, second order) are all needed, and part 10 shows what happens when each is dropped.

## 2. Strain, and why rotations do not count

A homogeneous deformation moves every lattice point $\mathbf r$ to $F\mathbf r$, with one $3\times3$ matrix $F=1+A$ and $A$ small. The squared length of a vector becomes

$$|F\mathbf r|^2=\mathbf r^{T}F^{T}F\,\mathbf r=|\mathbf r|^2+2\,\mathbf r^{T}\eta\,\mathbf r,\qquad \eta=\tfrac12\left(F^{T}F-1\right).$$

Two deformations $F_1,F_2$ with the same $F^TF$ differ by a rigid rotation. To see this, set $Q=F_2F_1^{-1}$. Then $Q^TQ=(F_1^{T})^{-1}F_2^TF_2F_1^{-1}=(F_1^{T})^{-1}F_1^TF_1F_1^{-1}=1$, so $Q$ is orthogonal, and it is a proper rotation because it lies close to the unit matrix. A rigid rotation of a free crystal costs no energy. The energy therefore depends on $F$ only through the symmetric matrix $\eta$, which has six independent components.

Among all $F$ with a given $\eta$ we may pick the symmetric one, $F=1+\varepsilon$ with $\varepsilon^T=\varepsilon$ (it is the symmetric square root of $1+2\eta$, which exists for small $\eta$). For this choice

$$\eta=\tfrac12\left[(1+\varepsilon)^2-1\right]=\varepsilon+\tfrac12\varepsilon^2 .$$

Let $E_0$ and $V_0$ be the energy and volume of the undeformed crystal, and let $u=(E-E_0)/V_0$. Its Taylor expansion is

$$u=\sum_{ij}\sigma_{ij}\,\eta_{ij}+\tfrac12\sum_{ijkl}C_{ijkl}\,\eta_{ij}\eta_{kl}+O(\eta^3),$$

where $\sigma_{ij}$ is the stress in the undeformed state. The assumption of zero stress enters here: $\sigma_{ij}=0$. The linear term is gone, and in the quadratic term $\eta$ may be replaced by $\varepsilon$, because the difference $\tfrac12\varepsilon^2$ changes that term only at third order:

$$u=\tfrac12\sum_{ijkl}C_{ijkl}\,\varepsilon_{ij}\varepsilon_{kl}+O(\varepsilon^3).$$

If $\sigma$ were not zero, the linear term would feed a piece $\tfrac12\sigma_{ij}(\varepsilon^2)_{ij}$ into the second order, and the second derivatives with respect to $\varepsilon$ and to $\eta$ would differ.

At finite temperature the same steps hold with the Helmholtz free energy in place of $E$, and the constants are then the isothermal ones.

## 3. Voigt notation and the factor 2

The six independent components of $\varepsilon$ are collected in a column vector,

$$\mathbf e=(e_1,\dots,e_6)^T=(\varepsilon_{xx},\ \varepsilon_{yy},\ \varepsilon_{zz},\ 2\varepsilon_{yz},\ 2\varepsilon_{xz},\ 2\varepsilon_{xy})^T .$$

The index pairs map as $xx\to1$, $yy\to2$, $zz\to3$, $yz,zy\to4$, $xz,zx\to5$, $xy,yx\to6$. Since $\varepsilon_{ij}=\varepsilon_{ji}$, only the part of $C_{ijkl}$ that is symmetric in $i\leftrightarrow j$ and in $k\leftrightarrow l$ contributes to $u$, and we take $C_{ijkl}$ to have that symmetry. Then $C_{ijkl}$ depends only on the Voigt labels $I$ of $(ij)$ and $J$ of $(kl)$, and we write $C_{IJ}=C_{ijkl}$ with no numerical factor.

The reason for the 2 in $e_4,e_5,e_6$ is a count of terms. For any symmetric $X_{ij}$, with $X_I=X_{ij}$, the sum over all nine pairs contains each off-diagonal pair twice:

$$\sum_{ij}X_{ij}\varepsilon_{ij}=X_1\varepsilon_{xx}+X_2\varepsilon_{yy}+X_3\varepsilon_{zz}+2X_4\varepsilon_{yz}+2X_5\varepsilon_{xz}+2X_6\varepsilon_{xy}=\sum_{I=1}^6X_Ie_I .$$

Using this once for the pair $(kl)$ and once for the pair $(ij)$ gives

$$u=\tfrac12\sum_{I,J}C_{IJ}\,e_Ie_J=\tfrac12\,\mathbf e^TC\,\mathbf e,\qquad C_{IJ}=\frac{\partial^2u}{\partial e_I\,\partial e_J}.$$

Mixed second derivatives do not depend on the order of differentiation, so $C_{IJ}=C_{JI}$. A symmetric $6\times6$ matrix has $6$ diagonal and $15$ off-diagonal independent entries, $21$ in all.

The stress that the strain calls up is defined by $du=\sum_{ij}\sigma_{ij}\,d\varepsilon_{ij}=\sum_I\sigma_I\,de_I$, by the same count of terms. So $\sigma_I=\partial u/\partial e_I=\sum_JC_{IJ}e_J$, which is Hooke's law, and the stress vector carries no factor 2: $\sigma_4=\sigma_{yz}$.

The component $e_4$ has a direct meaning. If only $e_4$ is nonzero, the unit vectors along $y$ and $z$ go to $(0,1,e_4/2)$ and $(0,e_4/2,1)$. Their scalar product is $e_4$ and their lengths are 1 to first order, so the cosine of the angle between them is $e_4$. The right angle has closed by $e_4$ radians.

## 4. The cubic form of the matrix

**Which rotations are present.** A crystal is cubic if it has threefold rotation axes along the four body diagonals of a cube. Put $x,y,z$ along the edges of that cube. The map $R_a:(x,y,z)\to(y,z,x)$ leaves $(1,1,1)$ fixed and is a threefold rotation about $[111]$. The map $R_b:(x,y,z)\to(-z,-x,y)$ sends $(1,-1,-1)$ to $(1,-1,-1)$, has determinant $+1$ and trace $0$; a rotation by $\theta$ has trace $1+2\cos\theta$, so $\cos\theta=-\tfrac12$ and $R_b$ is a threefold rotation about $[1\bar1\bar1]$. Applying $R_b$ and then $R_a$ gives

$$(x,y,z)\to(-z,-x,y)\to(-x,\ y,\ -z),$$

a half turn about $y$. The threefold axis along $[111]$ carries the $y$ axis to the other two cube axes, so half turns about $x$ and $z$ are present as well. Every cubic crystal therefore has twofold axes along $x,y,z$ and a threefold axis along $[111]$. Fourfold axes and mirror planes exist in some cubic classes and not in others; they are not used below.

**How the energy inherits the symmetry.** Let $R$ be one of these rotations. Carry out three operations on the crystal: rotate by $R^T=R^{-1}$, which maps the crystal onto itself (up to a translation, which changes nothing); deform by $1+\varepsilon$; rotate rigidly by $R$. The energy is that of the strain $\varepsilon$. The net map is $R(1+\varepsilon)R^T=1+R\varepsilon R^T$. Hence

$$u(R\varepsilon R^T)=u(\varepsilon).$$

**Half turns.** For the half turn about $z$, $R=\mathrm{diag}(s_x,s_y,s_z)=\mathrm{diag}(-1,-1,1)$ and $(R\varepsilon R^T)_{ij}=s_is_j\,\varepsilon_{ij}$. Diagonal components have $s_i^2=1$ and are unchanged. For the shears, $s_ys_z=-1$, $s_xs_z=-1$, $s_xs_y=+1$. The other two axes work in the same way:

| half turn about | $e_1,e_2,e_3$ | $e_4$ | $e_5$ | $e_6$ |
|---|---|---|---|---|
| $x$ | $+$ | $+$ | $-$ | $-$ |
| $y$ | $+$ | $-$ | $+$ | $-$ |
| $z$ | $+$ | $-$ | $-$ | $+$ |

Two quadratic polynomials that agree for all $\mathbf e$ have equal coefficients. If an operation multiplies $e_I$ by $t_I=\pm1$, invariance of $u$ requires $C_{IJ}=t_It_JC_{IJ}$, so $C_{IJ}=0$ whenever $t_It_J=-1$ for any of the three rows. A stretch times a shear: every shear column contains a minus sign, so all nine entries $C_{14},C_{15},\dots,C_{36}$ vanish. Two different shears: $e_4e_5$ and $e_4e_6$ are odd in the first row and $e_5e_6$ is odd in the second, so $C_{45}=C_{46}=C_{56}=0$. Twelve entries are gone and $21-12=9$ remain: $C_{11},C_{22},C_{33},C_{12},C_{13},C_{23},C_{44},C_{55},C_{66}$.

**Third of a turn.** The rotation about $[111]$ that carries $x\to y\to z\to x$ carries a strain $xx$ into $yy$, $yy$ into $zz$ and $zz$ into $xx$, that is $1\to2\to3\to1$. It carries $yz$ into $zx$, $zx$ into $xy$ and $xy$ into $yz$, that is $4\to5\to6\to4$. Equating coefficients in $u$ gives $C_{11}=C_{22}=C_{33}$, $C_{44}=C_{55}=C_{66}$ and $C_{12}=C_{23}=C_{31}$. The last of these is $C_{13}$ because $C$ is symmetric. Three constants remain:

$$C=\begin{pmatrix}
C_{11}&C_{12}&C_{12}&0&0&0\\
C_{12}&C_{11}&C_{12}&0&0&0\\
C_{12}&C_{12}&C_{11}&0&0&0\\
0&0&0&C_{44}&0&0\\
0&0&0&0&C_{44}&0\\
0&0&0&0&0&C_{44}
\end{pmatrix}.$$

Written out, with each off-diagonal entry appearing twice in the double sum,

$$u=\tfrac12C_{11}\left(e_1^2+e_2^2+e_3^2\right)+C_{12}\left(e_1e_2+e_2e_3+e_3e_1\right)+\tfrac12C_{44}\left(e_4^2+e_5^2+e_6^2\right).$$

The three polynomials are unchanged by every permutation of the axes and by every reversal of an axis. All operations of the full cube group are of that kind, so the cubic classes with higher symmetry impose nothing further, and the three constants are independent in general.

This form holds only with the axes along the cube edges. Constants computed in a frame tied to a primitive cell, or with one axis along $[111]$, fill other entries of the matrix, and the entries called $C_{11}$, $C_{12}$, $C_{44}$ in such a frame are not the ones meant in the criteria.

## 5. Diagonalization

The matrix does not connect $(e_1,e_2,e_3)$ with $(e_4,e_5,e_6)$, so the two $3\times3$ blocks are treated separately.

**The shear block** is $C_{44}$ times the unit matrix. Every vector with $e_1=e_2=e_3=0$ is an eigenvector with eigenvalue $C_{44}$. The eigenvalue is threefold, and the simplest basis is the three unit vectors along $e_4,e_5,e_6$.

**The stretch block** has $C_{12}$ everywhere, with an excess $C_{11}-C_{12}$ on the diagonal. With $J$ the $3\times3$ matrix whose entries are all 1,

$$A=(C_{11}-C_{12})\,1+C_{12}\,J .$$

The diagonal entry is $(C_{11}-C_{12})+C_{12}=C_{11}$ and the off-diagonal entry is $C_{12}$, as required. The unit matrix has every vector as an eigenvector, so it is enough to diagonalize $J$. Each row of $J$ adds up the components of the vector it acts on:

$$J\begin{pmatrix}v_1\\v_2\\v_3\end{pmatrix}=(v_1+v_2+v_3)\begin{pmatrix}1\\1\\1\end{pmatrix}.$$

Two cases follow. For $\mathbf v=(1,1,1)^T$ the sum is 3, so $J\mathbf v=3\mathbf v$ and

$$A\mathbf v=\left[(C_{11}-C_{12})+3C_{12}\right]\mathbf v=(C_{11}+2C_{12})\,\mathbf v .$$

For any $\mathbf v$ with $v_1+v_2+v_3=0$, $J\mathbf v=0$ and

$$A\mathbf v=(C_{11}-C_{12})\,\mathbf v .$$

The vectors with zero sum form the plane perpendicular to $(1,1,1)$, so this eigenvalue is twofold. One vector and one plane span three dimensions, and there are no further eigenvalues. A convenient orthogonal pair in the plane is $(1,-1,0)$ and $(1,1,-2)$: both have zero sum, their scalar product is $1-1+0=0$, and their squared lengths are $2$ and $6$.

The six normalized modes and their eigenvalues are

$$\begin{aligned}
\mathbf v_1&=\tfrac{1}{\sqrt3}(1,1,1,0,0,0)^T, &\lambda_1&=C_{11}+2C_{12},\\
\mathbf v_2&=\tfrac{1}{\sqrt2}(1,-1,0,0,0,0)^T, &\lambda_2&=C_{11}-C_{12},\\
\mathbf v_3&=\tfrac{1}{\sqrt6}(1,1,-2,0,0,0)^T, &\lambda_3&=C_{11}-C_{12},\\
\mathbf v_4,\mathbf v_5,\mathbf v_6&=\text{unit vectors along } e_4,e_5,e_6, &\lambda_{4,5,6}&=C_{44}.
\end{aligned}$$

Let $U$ be the matrix with these vectors as columns. They are orthonormal, so $U^TU=1$, and $U^TCU=\mathrm{diag}(\lambda_1,\dots,\lambda_6)$. Since $\det U^T\det U=1$, the characteristic polynomial is the product of the diagonal entries of $U^T(C-\lambda)U$:

$$\det(C-\lambda\,1)=(C_{11}+2C_{12}-\lambda)\,(C_{11}-C_{12}-\lambda)^2\,(C_{44}-\lambda)^3 .$$

The trace offers a check. The sum of the eigenvalues is $(C_{11}+2C_{12})+2(C_{11}-C_{12})+3C_{44}=3C_{11}+3C_{44}$, which is the sum of the diagonal entries of $C$.

The eigenvectors contain no elastic constant. They are the same for every cubic material, because symmetry alone has selected them; the material supplies only the three eigenvalues.

## 6. The energy as a sum of squares, and the criteria

Six orthonormal vectors form a basis, so any strain can be written $\mathbf e=\sum_aq_a\mathbf v_a$ with amplitudes $q_a=\mathbf v_a^T\mathbf e$:

$$q_1=\frac{e_1+e_2+e_3}{\sqrt3},\quad q_2=\frac{e_1-e_2}{\sqrt2},\quad q_3=\frac{e_1+e_2-2e_3}{\sqrt6},\quad q_4=e_4,\quad q_5=e_5,\quad q_6=e_6 .$$

Then, using $C\mathbf v_b=\lambda_b\mathbf v_b$ and $\mathbf v_a^T\mathbf v_b=\delta_{ab}$,

$$u=\tfrac12\sum_{a,b}q_aq_b\,\mathbf v_a^TC\,\mathbf v_b=\tfrac12\sum_{a,b}q_aq_b\,\lambda_b\,\delta_{ab}=\tfrac12\sum_{a=1}^6\lambda_a\,q_a^2 .$$

In terms of the Voigt components this reads

$$u=\frac{C_{11}+2C_{12}}{6}\,(e_1+e_2+e_3)^2+(C_{11}-C_{12})\left[\frac{(e_1-e_2)^2}{4}+\frac{(e_1+e_2-2e_3)^2}{12}\right]+\frac{C_{44}}{2}\left(e_4^2+e_5^2+e_6^2\right).$$

The identity can be confirmed by elementary algebra, without eigenvectors. In $q_1^2+q_2^2+q_3^2$ the coefficient of $e_1^2$ (and of $e_2^2$) is $\tfrac13+\tfrac12+\tfrac16=1$; that of $e_3^2$ is $\tfrac13+\tfrac46=1$; that of $e_1e_2$ is $\tfrac23-1+\tfrac26=0$; that of $e_1e_3$ (and of $e_2e_3$) is $\tfrac23-\tfrac46=0$. So $q_1^2+q_2^2+q_3^2=e_1^2+e_2^2+e_3^2$. Further, $2(e_1e_2+e_2e_3+e_3e_1)=(e_1+e_2+e_3)^2-(e_1^2+e_2^2+e_3^2)=3q_1^2-(q_1^2+q_2^2+q_3^2)$. The stretch part of $u$ from part 4 becomes

$$\tfrac12C_{11}\left(q_1^2+q_2^2+q_3^2\right)+\tfrac12C_{12}\left(2q_1^2-q_2^2-q_3^2\right)=\tfrac12(C_{11}+2C_{12})\,q_1^2+\tfrac12(C_{11}-C_{12})\left(q_2^2+q_3^2\right),$$

as stated.

The second-order energy of a cubic crystal is now a sum of squares of six mode amplitudes, with the three combinations $C_{11}+2C_{12}$, $C_{11}-C_{12}$ and $C_{44}$ as stiffnesses. It remains to show that their positivity is both sufficient and necessary for stability, and to see what the modes do and where the criteria stop.
